# Quasi-Degenerate Perturbation Theory to Third Order

## What goes wrong without it

An electron moves in a weak periodic potential, near a zone boundary. Two plane waves have kinetic energies 0.18 and 0.08 hartree, and the potential couples them with strength 0.10 hartree. Ordinary second-order perturbation theory shifts the upper level by $0.10^2/(0.18-0.08)=0.10$ hartree, as much as the original separation. At the boundary the denominator vanishes and the formula has no meaning.

The two close states must be kept together in a $2\times2$ matrix and the distant plane waves eliminated. Direct elimination leaves denominators $E-E_l$ containing the unknown energy $E$. If $E$ is replaced by the unperturbed energy of the column state, the element in row $m$, column $m'$ gets the denominator $E_{m'}-E_l$, while its mirror element gets $E_m-E_l$. For $E_m\ne E_{m'}$ the matrix is then in general not Hermitian: its eigenvalues are still correct through second order, but its eigenvectors need not be orthogonal. A unitary transformation avoids both defects.

## Setting and conventions

Let $H=H_0+H'$, where $H_0$ is diagonal with real energies and $H'$ is Hermitian. Divide the basis into a set $A$, with labels $m,m',m''$, and a set $B$, with labels $l,l'$. Energies within $A$ may be equal or different, but

$$\Delta_{ml}\equiv E_m-E_l\neq0\quad\text{for every } m\in A,\ l\in B .$$

Write $H'=H_1+H_2$. The part $H_1$ is block-diagonal: it acts within $A$ and within $B$. The part $H_2$ is block-off-diagonal: it connects the two sets. Both count as first order. The basis is taken as finite, so that all operators are bounded.

We seek an operator $S$ such that

$$\tilde H=e^{-S}He^{S}$$

has no element between $A$ and $B$. We require $S^\dagger=-S$, which makes $e^S$ unitary, and we require $S$ to be block-off-diagonal. The second condition fixes a freedom: a further unitary rotation within $A$ would change the effective matrix but not its eigenvalues.

## The commutator series

Define $F(t)=e^{-tS}He^{tS}$. Since $S$ commutes with $e^{tS}$,

$$F'(t)=e^{-tS}(HS-SH)e^{tS}=e^{-tS}[H,S]e^{tS}.$$

Each further derivative adds one more commutator with $S$. The Taylor series about $t=0$, evaluated at $t=1$, is

$$\tilde H=H+[H,S]+\tfrac12[[H,S],S]+\tfrac16[[[H,S],S],S]+\cdots .$$

The product of two block-off-diagonal operators is block-diagonal, and the product of one of each kind is block-off-diagonal. A commutator with $S$ therefore exchanges the two kinds. Since $S$ is at least of first order, sorting the terms gives

$$\tilde H_{\rm off}=H_2+[H_0+H_1,S]+O(3),$$

$$\tilde H_{\rm diag}=H_0+H_1+[H_2,S]+\tfrac12[[H_0+H_1,S],S]+O(4).$$

The first omitted off-diagonal terms are $\frac12[[H_2,S],S]$ and $\frac16[[[H_0,S],S],S]$, both of third order. The first omitted diagonal terms contain either $H_2$ with three factors of $S$, or $H_0$ with four, and are of fourth order.

## Solving for S

Put $S=S_1+S_2+\cdots$, where the index gives the order. Setting $\tilde H_{\rm off}$ to zero in first and second order gives

$$[H_0,S_1]=-H_2,\qquad [H_0,S_2]=-[H_1,S_1].$$

Because $H_0$ is diagonal, $[H_0,S]_{ml}=\Delta_{ml}S_{ml}$. Each equation is solved by dividing by $\Delta_{ml}$, and no difference between two energies of $A$ is ever a divisor. This is why near-degeneracy within $A$ does no harm.

The same map $S\mapsto[H_0,S]$ is the derivative of the decoupling condition at $H'=0$, $S=0$. It is invertible, so the implicit function theorem guarantees a unique small solution, analytic in the coupling strength, for a sufficiently weak perturbation.

In first order,

$$(S_1)_{ml}=-\frac{H'_{ml}}{\Delta_{ml}},\qquad (S_1)_{lm}=+\frac{H'_{lm}}{\Delta_{ml}}.$$

The sign changes in the second element because $[H_0,S_1]_{lm}=(E_l-E_m)(S_1)_{lm}$.

For the second order we need

$$[H_1,S_1]_{ml}=\sum_{m''}H'_{mm''}(S_1)_{m''l}-\sum_{l'}(S_1)_{ml'}H'_{l'l}.$$

Inserting $S_1$ and dividing by $-\Delta_{ml}$ yields

$$(S_2)_{ml}=\frac1{\Delta_{ml}}\left[\sum_{m''}\frac{H'_{mm''}H'_{m''l}}{\Delta_{m''l}}-\sum_{l'}\frac{H'_{ml'}H'_{l'l}}{\Delta_{ml'}}\right].$$

The opposite block follows from $(S_2)_{lm'}=-(S_2)_{m'l}^*$ and the Hermiticity of $H'$:

$$(S_2)_{lm'}=\frac1{\Delta_{m'l}}\left[-\sum_{m''}\frac{H'_{lm''}H'_{m''m'}}{\Delta_{m''l}}+\sum_{l'}\frac{H'_{ll'}H'_{l'm'}}{\Delta_{m'l'}}\right].$$

## Second order: two denominators

The second-order terms of $\tilde H_{\rm diag}$ are

$$[H_2,S_1]+\tfrac12[[H_0,S_1],S_1]=[H_2,S_1]-\tfrac12[H_2,S_1]=\tfrac12[H_2,S_1],$$

where $[H_0,S_1]=-H_2$ was used. Its element within $A$ is

$$\tilde H^{(2)}_{mm'}=\tfrac12\sum_l\left[H'_{ml}(S_1)_{lm'}-(S_1)_{ml}H'_{lm'}\right].$$

The first product contains $+1/\Delta_{m'l}$. The second contains $-1/\Delta_{ml}$, which the minus sign of the commutator makes positive. Hence

$$\boxed{\tilde H^{(2)}_{mm'}=\frac12\sum_l H'_{ml}H'_{lm'}\left[\frac1{E_m-E_l}+\frac1{E_{m'}-E_l}\right]}$$

The two orderings in the commutator supply the two denominators. Exchanging $m$ and $m'$ and taking the complex conjugate leaves the expression unchanged, so the matrix is Hermitian.

The average is over reciprocals, not over energies. With $a=\Delta_{ml}$ and $b=\Delta_{m'l}$,

$$\frac12\left(\frac1a+\frac1b\right)-\frac{2}{a+b}=\frac{(a-b)^2}{2ab(a+b)}.$$

Using one denominator at the mean energy is therefore a good approximation when $a$ and $b$ have the same sign and $|a-b|$ is small compared with both.

## Third order

Collecting the third-order terms of $\tilde H_{\rm diag}$ gives

$$[H_2,S_2]+\tfrac12[[H_0,S_1],S_2]+\tfrac12[[H_0,S_2],S_1]+\tfrac12[[H_1,S_1],S_1].$$

The second term equals $-\frac12[H_2,S_2]$. The third equals $-\frac12[[H_1,S_1],S_1]$ and cancels the fourth. What remains is $\frac12[H_2,S_2]$, and $S_3$ is not needed. Thus

$$\tilde H^{(3)}_{mm'}=\tfrac12\sum_l\left[H'_{ml}(S_2)_{lm'}-(S_2)_{ml}H'_{lm'}\right].$$

Insert the two blocks of $S_2$. The sums over $m''$ enter with a negative sign from both products and give the part through $A$:

$$T^A_{mm'}=-\frac12\sum_{l,m''}\left[\frac{H'_{ml}H'_{lm''}H'_{m''m'}}{\Delta_{m'l}\Delta_{m''l}}+\frac{H'_{mm''}H'_{m''l}H'_{lm'}}{\Delta_{ml}\Delta_{m''l}}\right].$$

The sums over $l'$ enter with a positive sign. In the one from $-(S_2)_{ml}H'_{lm'}$ the matrix elements appear as $H'_{ml'}H'_{l'l}H'_{lm'}$; exchanging the names $l$ and $l'$ brings them to the form of the other. This gives the part through $B$:

$$T^B_{mm'}=\frac12\sum_{l,l'}H'_{ml}H'_{ll'}H'_{l'm'}\left[\frac1{\Delta_{ml}\Delta_{ml'}}+\frac1{\Delta_{m'l}\Delta_{m'l'}}\right].$$

The effective matrix is therefore

$$\boxed{\tilde H_{mm'}=E_m\delta_{mm'}+H'_{mm'}+\tilde H^{(2)}_{mm'}+T^A_{mm'}+T^B_{mm'}+O(4)}$$

## Meaning and limits

In $T^B$ the electron makes a virtual transition into $B$, is scattered there, and returns. If all states of $A$ have one energy $\varepsilon$, $T^A$ accounts for the weight that the dressed states have lost to $B$. If their energies differ by little compared with the differences $\Delta_{ml}$, it does so approximately. To see this for equal energies, define

$$N_{mm'}=\sum_l\frac{H'_{ml}H'_{lm'}}{(\varepsilon-E_l)^2}.$$

Its diagonal element $N_{mm}=\sum_l|(S_1)_{lm}|^2$ is the leading weight of the dressed state $e^S|m\rangle$ in $B$. Then $T^A=-\frac12(NH'_{AA}+H'_{AA}N)$, where $H'_{AA}$ is the block of $H'$ within $A$: the $A$ block of $e^S$ is $1+\frac12(S_1^2)_{AA}=1-\frac12N$ through second order, and $T^A$ is the third-order part of $(1-\frac12N)H'_{AA}(1-\frac12N)$. Since $N$ is positive semidefinite and small, this product has a norm no larger than that of $H'_{AA}$. A single element need not shrink, because the off-diagonal elements of $N$ mix the elements of $H'_{AA}$.

If $A$ holds a single state, the result becomes the nondegenerate series

$$E_m+H'_{mm}+\sum_l\frac{|H'_{ml}|^2}{\Delta_{ml}}+\sum_{l,l'}\frac{H'_{ml}H'_{ll'}H'_{l'm}}{\Delta_{ml}\Delta_{ml'}}-H'_{mm}\sum_l\frac{|H'_{ml}|^2}{\Delta_{ml}^2}.$$

The expansion can be trusted when the perturbation, measured by its operator norm, is small compared with the smallest energy difference between $A$ and $B$. This concerns $H_2$, which sets $S_1$, and also $H_1$, which enters $S_2$ with a further denominator. Small individual matrix elements are not enough, because many of them can act together. A state at energy 0 coupled by 0.1 to each of 100 states at energy 1 is coupled by $0.1\sqrt{100}=1$ to their symmetric combination. The second-order shift is then $-1$, while the exact level is $(1-\sqrt5)/2=-0.618$. If a state $l$ of $B$ comes close to a state $m$ of $A$ and is connected to it, directly or through other states, the remedy is to move it into $A$. An indirect connection is enough: $T^A$ contains $H'_{mm''}H'_{m''l}H'_{lm'}/(\Delta_{ml}\Delta_{m''l})$, which grows as $\Delta_{ml}\to0$ even when $H'_{ml}=0$.

The effective matrix refers to the dressed states $e^S|m\rangle$. Any other observable $O$ must be transformed likewise, to $e^{-S}Oe^S=O+[O,S_1]+\cdots$.

## Example: two plane waves near a zone boundary

We use Hartree atomic units and the model potential

$$V(x)=2V_1\cos Gx+2V_2\cos 2Gx,$$

with $G=1$ bohr$^{-1}$, $V_1=0.10$ hartree and $V_2=0.05$ hartree. Writing the cosines as exponentials shows that plane waves $k+nG$ and $k+n'G$ are coupled by $V_1$ if $|n-n'|=1$, by $V_2$ if $|n-n'|=2$, and otherwise not at all. The unperturbed energies are $E_n=\frac12(k+nG)^2$.

At $k=0.6$ bohr$^{-1}$ take $A=\{0,-1\}$, with $E_0=0.18$ and $E_{-1}=0.08$ hartree. In both orders each state of $B$ that appears next to a state of $A$ must couple to it directly. This leaves four states:

| $l$ | $E_l$ | $E_0-E_l$ | $E_{-1}-E_l$ |
|---|---|---|---|
| 1 | 1.28 | −1.1 | −1.2 |
| −2 | 0.98 | −0.8 | −0.9 |
| 2 | 3.38 | −3.2 | −3.3 |
| −3 | 2.88 | −2.7 | −2.8 |

All entries except $l$ are in hartree, as are the matrix elements below.

**Second order.** State 0 couples to $l=1$ by $V_1$ and to $l=-2,2$ by $V_2$, so

$$\tilde H^{(2)}_{0,0}=-\frac{0.01}{1.1}-\frac{0.0025}{0.8}-\frac{0.0025}{3.2}=-0.01300.$$

State −1 couples to $l=-2$ by $V_1$ and to $l=1,-3$ by $V_2$, so

$$\tilde H^{(2)}_{-1,-1}=-\frac{0.01}{0.9}-\frac{0.0025}{1.2}-\frac{0.0025}{2.8}=-0.01409.$$

Both states couple to $l=1$ and $l=-2$, with product $V_1V_2=0.005$:

$$\tilde H^{(2)}_{0,-1}=-\frac{0.005}{2}\left[\frac1{1.1}+\frac1{1.2}+\frac1{0.8}+\frac1{0.9}\right]=-0.01026.$$

With the column energy alone, the two mirror elements would be $-0.00972$ and $-0.01080$.

**Third order.** Within $A$ the perturbation has the single coupling $V_1$. The part through $A$ has equal diagonal elements,

$$T^A_{0,0}=T^A_{-1,-1}=-V_1V_1V_2\left[\frac1{1.1\cdot1.2}+\frac1{0.8\cdot0.9}\right]=-0.00107,$$

and the off-diagonal element

$$T^A_{0,-1}=-\frac{V_1}{2}\left[\frac{0.0125}{1.32}+\frac{0.0125}{0.72}+\frac{0.0025}{10.56}+\frac{0.0025}{7.56}\right]=-0.00137.$$

Here each numerator is $|H'_{0l}|^2+|H'_{-1,l}|^2$, and each denominator is the product of the two differences in a row of the table.

For the part through $B$, the contributing pairs are $(1,2)$ and $(-2,-3)$, each coupled by $V_1$:

$$T^B_{0,0}=\frac{2V_1^2V_2}{1.1\cdot3.2}=0.00028,\qquad T^B_{-1,-1}=\frac{2V_1^2V_2}{0.9\cdot2.8}=0.00040,$$

$$T^B_{0,-1}=\frac{V_1V_2^2}{2}\left[\frac1{1.1\cdot3.2}+\frac1{1.2\cdot3.3}+\frac1{0.8\cdot2.7}+\frac1{0.9\cdot2.8}\right]=0.00017.$$

Adding all orders, with rows and columns in the order $0,-1$, gives

$$\tilde H\simeq\begin{pmatrix}0.16621&0.08855\\0.08855&0.06524\end{pmatrix}\text{ hartree}.$$

The eigenvalues can be compared with numerical diagonalization of the same model in sixteen plane waves, $n=-8$ to $7$:

| Order kept | Lower band (hartree) | Upper band (hartree) |
|---|---|---|
| 1 | 0.0182 | 0.2418 |
| 2 | 0.0135 | 0.2195 |
| 3 | 0.0138 | 0.2177 |
| Diagonalization | 0.0138 | 0.2180 |

The third-order band separation is 0.2039 hartree (5.547 eV), against 0.2043 hartree (5.558 eV) from diagonalization, an error of 0.2% of the diagonalization value.

## How the error falls

The effective matrix itself can be compared with a nonperturbative one. Let $P_0$ project onto $A$, and let $P$ project onto the two lowest eigenvectors of the full matrix. Define $Z_0=2P_0-1$, $Z=2P-1$ and

$$T=PP_0+(1-P)(1-P_0)=\tfrac12(1+ZZ_0),\qquad U=T(T^\dagger T)^{-1/2}.$$

For weak coupling $T$ is invertible and $U$ is unitary. Since $TP_0=PT$ and $T^\dagger T$ commutes with $P_0$, we have $UP_0=PU$, so $U^\dagger HU$ is block-diagonal. Moreover $Z_0TZ_0=T^\dagger$. As $ZZ_0$ is unitary, $T$ is normal, and therefore $Z_0UZ_0=U^\dagger$. The small logarithm $S$ of $U$ then obeys $Z_0SZ_0=-S$: it is block-off-diagonal, as required.

The largest singular value of the difference between the perturbative matrix and the $A$ block of $U^\dagger HU$ is 0.025, 0.0015 and 0.0004 hartree through orders 1, 2 and 3. When the whole potential is reduced to one tenth and then halved, the errors fall with the powers 2.01, 2.99 and 4.03 of its strength. These are close to 2, 3 and 4, the orders of the first omitted terms.

## The boundary, and where the partition fails

At $k=G/2$ the two states of $A$ are degenerate. The nearer states $l=1,-2$ have energy difference $-1$ hartree from them, and $l=2,-3$ have $-3$ hartree. The reflection $n\to-1-n$ makes the diagonal elements equal, so the gap is twice the off-diagonal element:

$$2\left[0.1-0.01-0.05\left(0.025+\frac{0.005}{9}\right)+0.000125\cdot\frac43\right]=0.1778\text{ hartree}.$$

The four terms are the first order, the second order, $T^A$ and $T^B$. Diagonalization gives 0.1782 hartree. The gap is finite and accurate at the point where the nondegenerate formula diverges.

At $k=G$ the situation is different. There $E_0=E_{-2}=0.5$ hartree, although state 0 belongs to $A$ and state −2 to $B$. The denominator $E_0-E_{-2}$ vanishes, and this partition fails. Near that point the states 0 and −2 must be in the same set; to obtain the second band, both go into $A$.
